# Particle in a uniform time-dependent force

## Hamiltonian, conventions and result

A particle of mass $m>0$ moves on the whole line $-\infty<x<\infty$ under a force $F(t)$ that is the same at every point. Its Hamiltonian is

$$
\hat H(t)=\frac{\hat p^2}{2m}-F(t)\,\hat x ,\qquad [\hat x,\hat p]=i\hbar . \tag{1}
$$

The force is a prescribed real function, continuous for $t\ge 0$ and positive when it points along $+x$. The zero of potential energy lies at $x=0$. The state obeys $i\hbar\,\partial_t\psi=\hat H\psi$, and its position and momentum amplitudes are related by

$$
\psi(x,t)=\int\frac{dp}{\sqrt{2\pi\hbar}}\,e^{ipx/\hbar}\,\phi(p,t),\qquad
\phi(p,t)=\int\frac{dx}{\sqrt{2\pi\hbar}}\,e^{-ipx/\hbar}\,\psi(x,t). \tag{2}
$$

Integrals without limits run over the whole line. The initial amplitudes $\psi_0(x)$ and $\phi_0(p)$ at $t=0$ are normalized Schwartz functions: they are smooth, and they and all their derivatives fall off faster than any power. We write $\psi_{\mathrm f}(x,t)$ for the wave function into which the same initial state evolves when $F=0$.

Three integrals of the force enter the solution:

$$
P(t)=\int_0^t F(s)\,ds,\qquad
X(t)=\frac1m\int_0^t P(s)\,ds,\qquad
A(t)=\frac1{2m}\int_0^t P(s)^2\,ds . \tag{3}
$$

Since $m\ddot X=\dot P=F$ and $X(0)=P(0)=0$, the functions $X$ and $P$ are the position and momentum of a classical particle released from rest at the origin. The function $A$ is the time integral of that particle's kinetic energy. Written without an argument, $P$, $X$ and $A$ are taken at time $t$.

We shall show in two ways that the momentum amplitude is

$$
\phi(p,t)=\phi_0\big(p-P(t)\big)\,
\exp\left[-\frac{i}{2m\hbar}\int_0^t\big(p-P(t)+P(s)\big)^2\,ds\right], \tag{4}
$$

and that the position amplitude is

$$
\psi(x,t)=e^{i(Px-A)/\hbar}\,\psi_{\mathrm f}(x-X,t). \tag{5}
$$

The prefactor in (5) has unit modulus, so the density is the free density carried along the classical path:

$$
|\psi(x,t)|^2=|\psi_{\mathrm f}(x-X(t),t)|^2 . \tag{6}
$$

The first route solves a differential equation in momentum space, reaches (4), and deduces (5). The second sums over paths in position space, reaches (5), and deduces (4).

## First route: characteristics in momentum space

### The equation of motion

Differentiating the second integral in (2) with respect to $p$ shows that multiplication of $\psi$ by $x$ corresponds to the action of $i\hbar\,\partial_p$ on $\phi$. The operator $\hat p$ acts on $\phi$ as multiplication by $p$. The Schrödinger equation therefore reads

$$
i\hbar\,\frac{\partial\phi}{\partial t}=\frac{p^2}{2m}\,\phi-i\hbar F(t)\,\frac{\partial\phi}{\partial p}.
$$

Division by $i\hbar$ and rearrangement give

$$
\frac{\partial\phi}{\partial t}+F(t)\,\frac{\partial\phi}{\partial p}=-\frac{ip^2}{2m\hbar}\,\phi . \tag{7}
$$

This equation is of first order in both variables. Its left side is the derivative of $\phi$ along a curve in the $(p,t)$ plane whose slope is $dp/dt=F(t)$.

### Integration along a characteristic

The curves with this slope, the characteristics, are the solutions of Newton's law for the momentum. Labelled by the initial momentum $q$, they are

$$
p_q(s)=q+P(s).
$$

At each time the map $q\mapsto q+P(s)$ is a translation. Hence one characteristic, and no second one, passes through each point of the plane.

Define $g_q(s)=\phi\big(q+P(s),s\big)$, the amplitude followed along one of these curves. By the chain rule $dg_q/ds=\partial_s\phi+F(s)\,\partial_p\phi$, so (7) becomes an ordinary differential equation,

$$
\frac{dg_q}{ds}=-\frac{i\,\big(q+P(s)\big)^2}{2m\hbar}\,g_q,\qquad g_q(0)=\phi_0(q).
$$

It is linear and homogeneous, with the solution

$$
g_q(t)=\phi_0(q)\exp\left[-\frac{i}{2m\hbar}\int_0^t\big(q+P(s)\big)^2\,ds\right]. \tag{8}
$$

The characteristic that arrives at momentum $p$ at time $t$ started from $q=p-P(t)$. Inserting this value in (8) gives (4). In the integrand of (4), the combination $p-P(t)+P(s)$ is thus the momentum at the earlier time $s$ of the classical particle that has momentum $p$ at time $t$. The phase is minus the time integral of its kinetic energy, divided by $\hbar$.

Every continuously differentiable solution of (7) must satisfy (8) on every characteristic, so the solution is unique. Conversely, the function defined by (8) satisfies (7) on every characteristic, and these cover the plane, so the solution exists.

### Return to position space

Expanding the square in (8) and using the definitions (3) separates the phase into three terms:

$$
\frac1{2m}\int_0^t\big(q+P(s)\big)^2\,ds=\frac{q^2t}{2m}+qX+A . \tag{9}
$$

Insert (4) in the first integral of (2) and change the variable from $p$ to $q=p-P$. With (9),

$$
\psi(x,t)=e^{i(Px-A)/\hbar}\int\frac{dq}{\sqrt{2\pi\hbar}}\;
\phi_0(q)\,e^{-iq^2t/(2m\hbar)}\,e^{iq(x-X)/\hbar}.
$$

For $F=0$ the functions $P$, $X$ and $A$ vanish, and this formula reduces to the Fourier representation of $\psi_{\mathrm f}(x,t)$. The remaining integral is therefore $\psi_{\mathrm f}(x-X,t)$, which proves (5) and (6). Each term of (9) has its own effect: the term quadratic in $q$ produces the free evolution, the linear term translates the packet by $X$, and the constant term contributes an overall phase.

## Second route: the sum over paths

### The free kernel

The propagator $K$ is defined by

$$
\psi(x,t)=\int K(x,t;x')\,\psi_0(x')\,dx' .
$$

We take as known the propagator of a free particle for a displacement $\xi$ in a time $\tau>0$,

$$
K_0(\xi,\tau)=\sqrt{\frac{m}{2\pi i\hbar\tau}}\;\exp\left(\frac{im\xi^2}{2\hbar\tau}\right), \tag{10}
$$

with $\sqrt i=e^{i\pi/4}$. Oscillatory Gaussian integrals are understood as limits of damped ones, which gives the Fresnel formula $\int e^{ibu^2}du=\sqrt{i\pi/b}$ for $b>0$.

To combine two free kernels, complete the square in the intermediate position $y$:

$$
\frac{(x-y)^2}{\tau_1}+\frac{(y-x')^2}{\tau_2}
=\frac{(x-x')^2}{\tau_1+\tau_2}+\frac{\tau_1+\tau_2}{\tau_1\tau_2}\,(y-\bar y)^2,
\qquad \bar y=\frac{\tau_2x+\tau_1x'}{\tau_1+\tau_2}.
$$

The Fresnel formula with $b=m(\tau_1+\tau_2)/(2\hbar\tau_1\tau_2)$ then yields the composition law

$$
\int K_0(x-y,\tau_1)\,K_0(y-x',\tau_2)\,dy=K_0(x-x',\tau_1+\tau_2). \tag{11}
$$

### Time slicing

Divide the interval from $0$ to $t$ into $N$ steps of length $\epsilon=t/N$, and write $P_j=P(j\epsilon)$, so that $P_0=0$ and $P_N=P$. In step $j$, let the particle first move freely for the time $\epsilon$ and then receive the whole impulse $P_j-P_{j-1}$ of that step. The potential term of (1), acting alone during the step, multiplies the wave function by $\exp[i(P_j-P_{j-1})x/\hbar]$. The sliced evolution operator is therefore

$$
\hat U_N=\prod_{j=1}^{N}e^{i(P_j-P_{j-1})\hat x/\hbar}\;e^{-i\epsilon\hat p^2/(2m\hbar)}, \tag{12}
$$

with later steps standing to the left. The premise of the path integral is that $\hat U_N$ tends to the evolution operator of (1) as $N\to\infty$. We adopt it now and confirm it below.

Inserting (10) for each free step, with $x_0=x'$ and $x_N=x$, gives the kernel of $\hat U_N$:

$$
K_N=\left(\frac{m}{2\pi i\hbar\epsilon}\right)^{N/2}\int dx_1\cdots dx_{N-1}\;e^{iS_N/\hbar},
$$

$$
S_N=\sum_{j=1}^N\left[\frac{m\,(x_j-x_{j-1})^2}{2\epsilon}+(P_j-P_{j-1})\,x_j\right]. \tag{13}
$$

Here the prefactor is the $N$th power of the square root in (10), and $S_N$ is the discrete action of the path $x_0,\dots,x_N$.

### Removing the force from the action

Sum the identity

$$
(P_j-P_{j-1})\,x_j=P_jx_j-P_{j-1}x_{j-1}-P_{j-1}(x_j-x_{j-1})
$$

over $j$. The first two terms on the right telescope to $Px$, because $P_0=0$. Apart from this end term, the action now depends on the path through its increments, and the square can be completed in each of them:

$$
S_N=Px+\sum_{j=1}^N\frac{m}{2\epsilon}\left(x_j-x_{j-1}-\frac{\epsilon P_{j-1}}{m}\right)^2-\sum_{j=1}^N\frac{\epsilon P_{j-1}^2}{2m}.
$$

Introduce the sums

$$
X_j=\frac{\epsilon}{m}\sum_{k=1}^{j}P_{k-1},\qquad
A_N=\frac{\epsilon}{2m}\sum_{k=1}^{N}P_{k-1}^2,
$$

with $X_0=0$, and measure each position from the discrete path $X_j$ by setting $y_j=x_j-X_j$. The action becomes

$$
S_N=Px-A_N+\sum_{j=1}^N\frac{m\,(y_j-y_{j-1})^2}{2\epsilon}. \tag{14}
$$

The change of variables has unit Jacobian and maps the line onto itself. The end points are $y_0=x'$ and $y_N=x-X_N$. The terms $Px-A_N$ contain no integration variable, and what remains is the action of a free particle. Applying (11) $N-1$ times gives, for every $N$,

$$
K_N=e^{i(Px-A_N)/\hbar}\,K_0(x-X_N-x',t).
$$

The quantities $X_N$ and $A_N$ are Riemann sums of the continuous functions $P/m$ and $P^2/2m$. They converge to the integrals $X$ and $A$ of (3), so that

$$
K(x,t;x')=e^{i(Px-A)/\hbar}\,K_0(x-X-x',t). \tag{15}
$$

Multiplying by $\psi_0(x')$ and integrating over $x'$ gives (5), and with it (6). Since translations act continuously on square-integrable functions, $\hat U_N\psi_0$ converges to (5) in norm.

### The phase is the classical action

By (10) and (15), $K=\sqrt{m/(2\pi i\hbar t)}\;e^{iS/\hbar}$ with

$$
S=\frac{m\,(x-x'-X)^2}{2t}+Px-A . \tag{16}
$$

For any smooth path $z(s)$ from $z(0)=x'$ to $z(t)=x$, integration by parts gives the continuous form of (14):

$$
\int_0^t\left(\frac{m\dot z^2}{2}+Fz\right)ds=Px-A+\frac m2\int_0^t\left(\dot z-\frac{P(s)}{m}\right)^2ds .
$$

The right side is stationary when $\dot z-P(s)/m$ is constant, and the end points fix this constant as $(x-x'-X)/t$. The stationary value is (16). Thus $S$ is the action of the classical path that joins the two points.

### Confirming the limit

Put $\theta=(Px-A)/\hbar$ in (5). Let a prime on $\psi_{\mathrm f}$ denote the derivative with respect to its first argument and a dot the derivative with respect to its second, both evaluated at $(x-X,t)$. Using $\dot P=F$, $\dot X=P/m$ and $\dot A=P^2/2m$, we find

$$
i\hbar\,\partial_t\psi=e^{i\theta}\left[\left(\frac{P^2}{2m}-Fx\right)\psi_{\mathrm f}-\frac{i\hbar P}{m}\,\psi_{\mathrm f}'+i\hbar\,\dot\psi_{\mathrm f}\right],
$$

$$
\hat H\psi=e^{i\theta}\left[\left(\frac{P^2}{2m}-Fx\right)\psi_{\mathrm f}-\frac{i\hbar P}{m}\,\psi_{\mathrm f}'-\frac{\hbar^2}{2m}\,\psi_{\mathrm f}''\right].
$$

The two expressions agree because $\psi_{\mathrm f}$ obeys the free equation. The limit of the sliced evolution therefore solves the Schrödinger equation, and it equals $\psi_0$ at $t=0$. The difference $\chi$ of two Schwartz solutions with the same initial value obeys

$$
\frac{d}{dt}\langle\chi|\chi\rangle=\frac i\hbar\Big(\langle\hat H\chi|\chi\rangle-\langle\chi|\hat H\chi\rangle\Big)=0,
$$

since $\hat H$ is symmetric on such functions. The norm of $\chi$ is zero initially and stays zero. This establishes the premise made after (12) without appeal to the first route.

### Passage to momentum space

Insert (5) in the second integral of (2), substitute $y=x-X$, and write $q=p-P$:

$$
\phi(p,t)=e^{-i(qX+A)/\hbar}\int\frac{dy}{\sqrt{2\pi\hbar}}\;e^{-iqy/\hbar}\,\psi_{\mathrm f}(y,t).
$$

The function $\psi_{\mathrm f}$ is the convolution of $K_0$ with $\psi_0$. Completing the square and applying the Fresnel formula gives $\int K_0(\xi,t)\,e^{-iq\xi/\hbar}d\xi=e^{-iq^2t/(2m\hbar)}$, so the convolution theorem yields

$$
\phi(p,t)=\phi_0(q)\,\exp\left[-\frac i\hbar\left(\frac{q^2t}{2m}+qX+A\right)\right]. \tag{17}
$$

By the definitions (3), the expression in round brackets is the integral of $[q^2+2qP(s)+P(s)^2]/2m$ from $0$ to $t$. The integrand is $(q+P(s))^2/2m$, and (17) is (4).

## What each route assumes

**Shared premises.** Both routes treat one particle with the Hamiltonian (1). The force is prescribed and independent of position, there is no other potential and no coupling to an environment, and the line has no boundaries. Both work with Schwartz initial states. The map (4) is a translation followed by multiplication with a phase factor, and so it preserves the norm. Because Schwartz functions are dense among square-integrable functions, the map extends by continuity to every normalizable state.

**The first route** needs a potential linear in $x$ to make (7) a first-order equation; a term in $x^2$ would introduce $\partial_p^2\phi$. It needs the whole line so that $p$ is a continuous variable on which $\hat x$ acts as $i\hbar\,\partial_p$. It requires no known propagator and no limit of a sliced evolution.

The form of the kinetic energy plays no part in the integration along a characteristic. If $p^2/2m$ is replaced by a smooth real function $w(p)$, the same steps give

$$
\phi(p,t)=\phi_0(p-P)\exp\left[-\frac i\hbar\int_0^t w\big(p-P(t)+P(s)\big)\,ds\right]. \tag{18}
$$

The quadratic form enters at (9), where it makes the force-dependent part of the phase linear in $q$. For $w(p)=p^2/2m+\gamma p^3$ with a real constant $\gamma$, that part is instead

$$
\int_0^t\big[w(q+P(s))-w(q)\big]\,ds=qX+A+\gamma\left(3mXq^2+6mAq+\int_0^tP(s)^3\,ds\right).
$$

A translation in $x$ supplies a phase linear in $q$ and cannot reproduce the term in $q^2$. The rigid shift of the momentum distribution therefore holds for any $w$, whereas the derivation of (5) and (6) rests on the quadratic kinetic energy.

**The second route** uses the quadratic kinetic energy from the start, in the Gaussian kernel (10) and in the completion of squares leading to (14). It uses the linearity of the potential in the summation by parts, and the whole line when it shifts each integration variable without changing its range. Its further inputs are the Fresnel prescription and the convergence of (12) to the true evolution, the latter confirmed by substitution. It delivers the propagator and identifies its phase with the classical action.

## Consequences

### Means and widths

Equation (4) gives $|\phi(p,t)|^2=|\phi_0(p-P)|^2$. For free motion, Ehrenfest's theorem gives the mean position $\langle x\rangle_0+\langle p\rangle_0t/m$, where the subscript $0$ marks averages in the initial state. Together with (6), these relations imply

$$
\langle p\rangle_t=\langle p\rangle_0+P(t),\qquad
\langle x\rangle_t=\langle x\rangle_0+\frac{\langle p\rangle_0\,t}{m}+X(t).
$$

A shift leaves central moments unchanged. The momentum width is therefore constant, and the position width is that of the free packet.

For a Gaussian initially at rest with standard deviation $\sigma_0$ in position, substitution in the free equation verifies the solution

$$
\psi_{\mathrm f}(x,t)=\frac{(2\pi\sigma_0^2)^{-1/4}}{\sqrt{1+it/t_{\mathrm s}}}\,
\exp\left[-\frac{x^2}{4\sigma_0^2\,(1+it/t_{\mathrm s})}\right],\qquad t_{\mathrm s}=\frac{2m\sigma_0^2}{\hbar}.
$$

Its kinetic energy is $\hbar^2/(8m\sigma_0^2)$. Under the force, the density is a Gaussian centred on $X(t)$ with standard deviation

$$
\sigma(t)=\sigma_0\sqrt{1+t^2/t_{\mathrm s}^2}. \tag{19}
$$

### Constant force

For constant $F$ the integrals (3) are

$$
P=Ft,\qquad X=\frac{Ft^2}{2m},\qquad A=\frac{F^2t^3}{6m}, \tag{20}
$$

and (4) becomes

$$
\phi(p,t)=\phi_0(p-Ft)\exp\left[-\frac{i}{2m\hbar}\left(p^2t-pFt^2+\frac{F^2t^3}{3}\right)\right].
$$

For an atom falling with acceleration $g$, with $x$ pointing upward, $F=-mg$ and $X=-gt^2/2$. The mass cancels from the displacement but remains in the spreading time $t_{\mathrm s}$ and in the phase.

### Oscillating force and ponderomotive energy

For $F(t)=F_0\cos\Omega t$ with $\Omega>0$, the integrals are

$$
P=\frac{F_0}{\Omega}\sin\Omega t,\qquad
X=a\,(1-\cos\Omega t),\qquad
A=E_{\mathrm p}\left(t-\frac{\sin2\Omega t}{2\Omega}\right), \tag{21}
$$

where the quiver amplitude $a$ and the ponderomotive energy $E_{\mathrm p}$ are defined by

$$
a=\frac{F_0}{m\Omega^2},\qquad E_{\mathrm p}=\frac{F_0^2}{4m\Omega^2}. \tag{22}
$$

Inserting (21) in (17) separates the phase into a part that grows linearly in time and a part with the period $T=2\pi/\Omega$ of the force:

$$
\phi(q+P,t)=\phi_0(q)\,
\exp\left[-\frac i\hbar\left(\frac{q^2}{2m}+E_{\mathrm p}\right)t\right]
\exp\left[-\frac i\hbar\left(qa\,(1-\cos\Omega t)-\frac{E_{\mathrm p}}{2\Omega}\sin2\Omega t\right)\right].
$$

At $t=T$ the last factor equals one and $P=0$. The evolution operator over one period is consequently

$$
\hat U(T)=\exp\left[-\frac i\hbar\left(\frac{\hat p^2}{2m}+E_{\mathrm p}\right)T\right]. \tag{23}
$$

Quasienergies $\varepsilon$ are defined, modulo $\hbar\Omega$, by writing the eigenvalues of $\hat U(T)$ as $e^{-i\varepsilon T/\hbar}$. With the energy zero of (1) they are $q^2/2m+E_{\mathrm p}$: the force raises the whole free spectrum by $E_{\mathrm p}$.

The same energy appears in the mean kinetic energy. The shifted momentum distribution gives $\langle p^2\rangle_t=\langle p^2\rangle_0+2\langle p\rangle_0P+P^2$. Over one period, $\sin\Omega t$ averages to zero and its square to $1/2$. With a bar for this average,

$$
\frac{\overline{\langle p^2\rangle}}{2m}=\frac{\langle p^2\rangle_0}{2m}+E_{\mathrm p}. \tag{24}
$$

Equation (24) depends on the phase of the force at $t=0$. For $F=F_0\cos(\Omega t+\delta)$ one has $P=(F_0/\Omega)[\sin(\Omega t+\delta)-\sin\delta]$, and the same average gives

$$
\frac{\overline{\langle p^2\rangle}}{2m}=\frac1{2m}\left\langle\left(p-\frac{F_0}{\Omega}\sin\delta\right)^2\right\rangle_0+E_{\mathrm p}.
$$

The first term is the kinetic energy of the drift, and $E_{\mathrm p}$ is that of the oscillation about the drift. For $\langle p\rangle_0=0$ and $\delta=\pi/2$, the average exceeds the initial kinetic energy by $3E_{\mathrm p}$.

## Example: a conduction electron in a terahertz field

Consider a model semiconductor with one isotropic parabolic band and an assumed effective mass $m$ of 0.2 times the free-electron mass. The model has no scattering, no other bands and no boundaries, and all the numbers below belong to it. A uniform internal electric field $\mathcal E_x=-\mathcal E_0\cos\Omega t$ acts on the electron's charge $-e$, so that $F_0=e\mathcal E_0$. The transverse motion separates and is free, and the envelope function along $x$ evolves under (1).

Take $\mathcal E_0$ = 5 kV/cm and $\Omega/2\pi$ = 1 THz, which corresponds to a period $T$ = 1 ps. The electron starts as a Gaussian packet at rest at the origin, with an assumed width $\sigma_0$ = 20 nm. Its spreading time is then $t_{\mathrm s}$ = 1.38 ps. Equation (22) gives $a$ = 11.1 nm and $E_{\mathrm p}$ = 1.39 meV, and (19) and (21) give the following values over one period.

| $t$ | $P/\hbar$ (nm$^{-1}$) | $X$ (nm) | $\sigma$ (nm) | $A/\hbar$ (rad) |
|---|---|---|---|---|
| $0$ | 0 | 0 | 20.0 | 0 |
| $T/4$ | 0.121 | 11.1 | 20.3 | 0.529 |
| $T/2$ | 0 | 22.3 | 21.3 | 1.06 |
| $3T/4$ | −0.121 | 11.1 | 22.8 | 1.59 |
| $T$ | 0 | 0 | 24.7 | 2.12 |

The centre of the packet moves out to $2a$ and returns, while the width grows as it would without the field. By (24), the kinetic energy of the motion along $x$, initially 0.119 meV, averages to 1.51 meV over the period.

If instead a static field of magnitude 1 kV/cm pushes the electron along $+x$ for the same time $T$, equation (20) gives a displacement of 44.0 nm and a phase $A/\hbar$ of 2.23 rad. The final width is 24.7 nm under either field. The static field leaves the packet displaced and moving. The oscillating field, by (23), leaves it after one period in the freely evolved state multiplied by $e^{-iE_{\mathrm p}T/\hbar}$, with $E_{\mathrm p}T/\hbar$ = 2.12 rad.